# A Binary Sum Tree for Kinetic Monte Carlo of Step Growth

## 1. What symmetry fixes

Consider a surface on which \(N\) events can happen: adatom hops and deposition. Until one of them changes the configuration, event \(i\) fires as an independent Poisson process with rate \(r_i\ge 0\), and \(R=\sum_i r_i>0\). Rates carry the unit 1/s. The probability \(p_i\) that event \(i\) comes first has no unit, so it can depend on ratios of rates alone.

Symmetry fixes the function. Suppose that every rate is an integer multiple of a small rate \(q\), \(r_i=m_iq\). A Poisson process of rate \(m_iq\) is the superposition of \(m_i\) independent processes of rate \(q\). All \(\sum_j m_j\) elementary processes are equivalent, so each is first with the same probability, and

\[
p_i=\frac{m_i}{\sum_j m_j}=\frac{r_i}{R}.
\]

Real rates follow as limits of such multiples. The mean waiting time must be a time built from the rates. Since the superposition is one Poisson process of rate \(R\), it is a pure number divided by \(R\).

The full law follows from the race of exponential clocks. Event \(i\) is first, at a time later than \(t\), with probability

\[
\int_t^\infty r_i e^{-r_is}\prod_{j\ne i}e^{-r_js}\,ds
=r_i\int_t^\infty e^{-Rs}\,ds=\frac{r_i}{R}\,e^{-Rt}.
\]

The result is a product, so the winner and the waiting time are independent. The mean wait is \(1/R\), and \(\Delta t=-\ln(v)/R\), with \(v\) uniform on \((0,1]\), samples it. The task is to select \(i\) with probability \(r_i/R\) without scanning all rates, and to keep \(R\) current when a few rates change.

## 2. The tree and its selection law

Choose the smallest \(M=2^L\ge N\) and append zero rates up to \(M\) leaves. Number the root 1 and the children of node \(k\) as \(2k\) and \(2k+1\). Leaf \(i\), counted from zero, is node \(M+i\). The stored sums obey

\[
S_{M+i}=r_i,\qquad S_k=S_{2k}+S_{2k+1}\quad(1\le k<M),
\]

so that \(S_1=R\).

**Selection.** Draw \(u\) uniformly on \([0,R)\) and start at \(k=1\). While \(k<M\):

1. If \(u\ge S_{2k}\) and \(S_{2k+1}>0\), subtract \(S_{2k}\) from \(u\) and move to \(2k+1\).
2. Otherwise move to \(2k\).

**Update.** Write the new rate into its leaf, then recompute each ancestor, up to the root, as the sum of its two children.

To prove the selection law, assume that on arrival at node \(k\) the number \(u\) is uniform on \([0,S_k)\). This holds at the root. The left child is taken with probability \(S_{2k}/S_k\), and \(u\) is then uniform on \([0,S_{2k})\). The right child is taken with probability \(S_{2k+1}/S_k\), and after the subtraction \(u\) is uniform on \([0,S_{2k+1})\). The assumption therefore passes to the next level. Along the path \(k_0=1,k_1,\dots,k_L=M+i\) the factors telescope:

\[
\frac{S_{k_1}}{S_{k_0}}\frac{S_{k_2}}{S_{k_1}}\cdots\frac{S_{k_L}}{S_{k_{L-1}}}
=\frac{S_{k_L}}{S_{k_0}}=\frac{r_i}{R}.
\]

The condition \(S_{2k+1}>0\) changes nothing in exact arithmetic: if the right sum is zero, then \(u<S_k=S_{2k}\) and the path goes left anyway. In rounded arithmetic it protects against impossible events. A right move enters a positive sum by construction. A left move happens either because \(0\le u<S_{2k}\), or because the right sum is zero and the left child carries the whole positive parent. So a path that starts with \(R>0\) ends on a positive rate.

### A case to follow by hand

Take the rates 3, 1, 4, 0, 5, 2 in 1/s, with two zero leaves appended. The sums are 4, 4, 7, 0 on the level above the leaves, then 8 and 7, then \(R=15\).

Let \(u=13.5\). Since \(13.5\ge 8\), go right with \(13.5-8=5.5\). Since \(5.5<7\), go left. The next pair of leaves holds 5 and 2; since \(5.5\ge5\), go right. Event 5 is selected, by the path 1, 3, 6, 13.

The 15 midpoints \(u=0.5,1.5,\dots,14.5\) select the six events 3, 1, 4, 0, 5 and 2 times, as the interval lengths demand. The forbidden endpoint \(u=15\) still gives event 5 and not an empty leaf.

If event 2 changes from 4 to 1, its ancestors become \(1+0=1\), \(4+1=5\) and \(5+7=12\). No other sum is touched.

In 200,000 random selections with the original rates, events 4 and 5 had frequencies 0.3318 and 0.1331, against 0.3333 and 0.1333. The zero-rate event never occurred. A chi-square test over the five possible events gave a p-value of 0.283. A direct race of exponential clocks, which uses no tree, gave 0.530 for the same probabilities and a mean wait of 0.06684 s, against \(1/15=0.06667\) s.

## 3. Cost

Each level of a selection reads the left sum, and the right sum only if \(u\ge S_{2k}\). This makes at most \(2L\) reads. An update writes one leaf; each of its \(L\) ancestors then needs two reads and one write, in total \(3L+1\) accesses. If an event changes \(c\) rates, one Monte Carlo step costs at most

\[
1+2L+c(3L+1),\qquad L=\lceil\log_2N\rceil,
\]

tree accesses, the first being the reading of \(R\). With \(c\) bounded independently of \(N\), this is \(O(\log N)\).

Accesses were counted for uniformly distributed random rates, with 200 selections and updates at each size:

| Leaves | Select, mean | Select, max | Update | Scan, mean |
|---:|---:|---:|---:|---:|
| 64 | 9.1 | 12 | 19 | 34.3 |
| 1024 | 14.8 | 19 | 31 | 476.3 |
| 16384 | 21.0 | 26 | 43 | 8079.4 |

A factor of 16 in size adds four levels, hence 12 accesses to an update, while the linear scan grows roughly in proportion to \(N\). The means near \(1.5L\) reflect one left read per level and a right read on about half of them. These are access counts; elapsed time follows them only if an access takes a constant time, which memory caches do not guarantee for large trees.

The opposite limit is a global change, such as a temperature ramp, which alters all rates. Separate updates would cost \(N(3L+1)\) accesses. Rebuilding the \(M-1\) inner sums costs \(3(M-1)\), besides writing the leaves, and is then the better choice. If there are only a few distinct rates, one can instead keep a list of events for each rate, select a list by its total rate and then a member uniformly. The tree does not need such degeneracy.

## 4. Rounding errors

Let \(\epsilon=2^{-53}\approx1.1\times10^{-16}\) be the unit roundoff of double precision. A rounded addition gives \((a+b)(1+\delta)\) with \(|\delta|\le\epsilon\). Each leaf enters the root through \(L\) additions, so

\[
\tilde R=\sum_i r_i\prod_{\ell=1}^{L}(1+\delta_{i\ell}),
\qquad
\frac{|\tilde R-R|}{R}\le(1+\epsilon)^L-1\approx L\epsilon .
\]

The last inequality uses \(r_i\ge0\): there is no cancellation. The relative bound depends only on the depth \(L\), not on the past rates or the number of past updates, because every ancestor is recomputed.

It is tempting to save reads by adding the difference \(d_m=r_{\rm new}-r_{\rm old}\) to the total. Update \(m\) then contributes a rounding error of up to \(\epsilon|d_m|\) from the difference and \(\epsilon|S^{(m)}|\) from the addition, where \(S^{(m)}\) is the total at that time. To first order,

\[
|\text{error}|\lesssim\epsilon\sum_m\left(|S^{(m)}|+|d_m|\right).
\]

Large rates of the past leave errors that remain after those rates have gone. This was tested with 1000 leaves and 5000 changes to rates between \(10^{-4}\) and \(10^{12}\), after which every leaf was reset to a value between 0 and 1. Relative to an accurately summed total, the recomputed root differed by about \(2\times10^{-16}\), the resolution limit of a comparison in double precision, and the difference-corrected total by \(1.6\times10^{-4}\).

Rounding also moves the boundaries between selection intervals. The left sums subtracted along one path belong to disjoint sets of leaves, so their stored errors add up to at most about \(L\epsilon R\). The at most \(L\) subtractions contribute a similar amount, and the finite grid of random numbers contributes a few \(\epsilon R\). The absolute error of \(p_i\) is thus at most of order \(L\epsilon\), and its error relative to \(p_i\) is at most of order \(L\epsilon/p_i\). The method fails for events with \(p_i\) near \(10^{-16}\), however accurate the root may be.

## 5. Growth on a stepped surface

In the solid-on-solid model each site of a square lattice carries an integer height. The top atom hops at the total rate

\[
w_n=\nu\exp\left[-\frac{E_S+nE_N}{k_BT}\right],
\]

shared equally among four directions. Here \(n\) is the number of neighbouring columns at least as high as its own. Deposition has rate \(F\) per site; one additional leaf holds \(FN_s\) for all \(N_s\) sites, and the landing site is chosen uniformly.

The count \(n\) at a site depends on five heights: its own and those of its four neighbours. Deposition changes one height, so at most five hop rates have to be checked: that of the site and those of its four neighbours. A hop changes two adjacent heights. The affected sites are these two and the three other neighbours of each, hence \(2+3+3=8\). This bound makes \(c\) independent of the lattice size.

The example has \(60\times60\) sites, four descending steps, \(T=750\) K, \(F=1\) monolayer (ML) per second, \(\nu=10^{13}\) 1/s, \(E_S=1.4\) eV and \(E_N=0.25\) eV. With \(k_BT=0.06463\) eV,

\[
w_0=10^{13}\,e^{-1.4/0.06463}\ \text{1/s}\approx3.91\times10^3\ \text{1/s},
\]

and \(w_1=81.8\) 1/s. The 3601 leaves need \(M=4096\), so \(L=12\) and an update takes 37 accesses. In 120,000 events an average of 2.22 rates changed per event, and at most 7. The mean tree cost is therefore at most \(1+24+2.22\times37\approx107\) accesses. At the end, all 3600 stored hop rates agreed with rates rebuilt from the final heights.

## 6. Frequencies when the rates keep changing

A single histogram cannot be compared with fixed probabilities here, because each event alters the next distribution. Choose one class of events, and let \(X_k=1\) if event \(k\) belongs to it, and 0 otherwise. Let \(p_k\) be the class probability computed from the configuration just before the event. Given the past, \(D_k=X_k-p_k\) has mean zero. For \(j<k\), \(D_j\) is already known when \(D_k\) is drawn, so \(\langle D_jD_k\rangle=0\). Since \(X_k^2=X_k\), the conditional variance of \(D_k\) is \(p_k-p_k^2\). Hence

\[
z=\frac{\sum_k(X_k-p_k)}{\sqrt{\sum_kp_k(1-p_k)}}
\]

is approximately a standard normal variable when many events contribute. The probabilities were computed from the numbers of atoms with each \(n\), not from the tree.

- Hops with \(n=0\): 98,341 observed, 98,314.1 expected, \(z=0.20\).
- Hops with \(n=1\): 13,093 observed, 13,081.4 expected, \(z=0.11\).
- Hops with \(n\ge2\): 1029 observed, 1021.2 expected, \(z=0.25\).
- Depositions: 7537 observed, 7583.4 expected, \(z=-0.55\).

The test can detect a real fault. When the rates of the moved sites were updated but those of their neighbours were not, 20,000 events sufficed for a largest \(|z|\) of 60.3.

### The clock

The time integral of \(w_0n_0\), where \(n_0\) is the number of atoms without lateral bonds, also predicts the number of \(n=0\) hops. Write \(\Delta t_k=e_k/R_k\), where \(e_k\) is exponential with mean and variance 1. One event contributes

\[
X_k-p_ke_k=(X_k-p_k)+p_k(1-e_k).
\]

The two parts are independent given the past, so their variances add: \(p_k(1-p_k)+p_k^2=p_k\). The integral gave 97,343.5 expected hops, hence

\[
z=\frac{98341-97343.5}{\sqrt{97343.5}}=3.20 .
\]

This lies within the acceptance limit of 4.5 set for the test, but a normal variable deviates this far only about once in 700 trials. The decomposition shows where the deviation sits. The selection part is \(98341-98314.1=26.9\), the waiting-time part \(98314.1-97343.5=970.6\). The latter has variance \(\sum_kp_k^2\approx8.1\times10^4\), so it alone amounts to 3.4 standard deviations, which chance produces about once in 1500 trials. The sampled waits were about 1% short. The deposition clock shows the same shortfall, 7505.4 against 7583.4, although its own comparison with the 7537 deposits gives only \(z=0.37\).

The derivation contains no source of such a bias, and a chance fluctuation is the natural reading, though one run cannot establish it. Two runs of the same model with other random numbers, selecting events from lists sorted by \(n\), support it: their waits were 0.2% and 0.4% short, or 0.6 and 1.4 standard deviations, while the scatter of the summed waits over 120,000 events is \(1/\sqrt{120000}\approx0.3\%\). Times from this particular run are about 1% short of their expectation; the selection frequencies do not depend on it.

## 7. A test against equilibrium

With deposition switched off, the model should sample the Boltzmann distribution of

\[
H=\frac{E_N}{2}\sum_{\langle ij\rangle}|h_i-h_j| .
\]

Remove the top atom of a column with \(n\) neighbours at least as high. The height difference grows by 1 on \(n\) sides and shrinks by 1 on \(4-n\) sides. The energy changes by \((E_N/2)[n-(4-n)]=E_N(n-2)\), so the surface without the atom has \(H_{\rm mid}=H+E_N(n-2)\). Therefore

\[
e^{-H/k_BT}\,\frac{w_n}{4}
=\frac{\nu}{4}\,e^{-(E_S+H+nE_N)/k_BT}
=\frac{\nu}{4}\,e^{-(E_S+H_{\rm mid}+2E_N)/k_BT}.
\]

The reverse hop passes through the same surface without the atom and gives the same expression. This is detailed balance.

Place two adatoms on a periodic \(4\times4\) substrate whose own atoms are frozen. There are 32 adjacent pairs, \(120-32=88\) separated pairs and 16 stacks of two. The sum of height differences is 6 for an adjacent pair and 8 otherwise, so adjacency gains one \(E_N\). With \(e^{0.25/0.06463}\approx47.85\),

\[
P_{\rm bound}=\frac{32\times47.85}{32\times47.85+88+16}\approx0.9364 .
\]

The simulated time fraction was \(0.9369\pm0.0008\) (one standard error). This tests rates, selection and relative waiting times together. A common factor in all waits would cancel, so it does not settle the 1% question.

## 8. The model beside real InP growth

The temperature and growth rate are roughly those of molecular-beam epitaxy of InP(001); the energies are round effective values, not fitted to this material. A lattice constant \(a\approx0.59\) nm gives a cation spacing \(a/\sqrt2\approx0.42\) nm and a layer height \(a/2\approx0.3\) nm. The growth rate is then about 0.3 nm/s, or roughly 1 µm/h. Each terrace is 15 spacings wide, about 6 nm. With the chosen energies an atom makes only about 13 free hops, covering some 1.5 nm, whereas about 80 are needed on average to reach a step. Most atoms therefore bind on the terraces, and the example is not a model of step-flow growth or of the diffusion length on real InP. The miscut, \(\arctan[(a/2)/(15a/\sqrt2)]\approx2.7^\circ\), does not depend on \(a\). The model has one effective species and omits phosphorus kinetics and surface reconstruction. It also stacks atoms in straight columns, whereas in the real crystal each cation layer is shifted by half a spacing along both in-plane directions relative to the layer below. Real surfaces can have additional step-edge barriers and direction-dependent hopping. An assumed extra barrier of 0.1 eV slows the affected hops by a factor of about 4.7. If it acted on all free hops, with the number of hops per deposited atom held fixed, the free-adatom coverage would rise from 0.0033 to about 0.016 ML. This overestimates the rise: slower adatoms are more numerous, meet sooner and make fewer hops before they bind. Runs with \(w_0\) alone slowed by this factor give about 0.011 ML and 9 free hops per deposited atom. The starting value itself varies between 0.0033 and 0.0035 ML from run to run. A temperature 10 K higher raises \(w_0\) by 33%. Desorption of free adatoms, with an assumed barrier of 2.4 eV, removes a fraction \(2.5\times10^{-6}\) of the flux and is negligible here.

These physical uncertainties far exceed the arithmetic ones. The least probable leaf on the final surface, a fully bonded atom with its four hop directions summed, has \(p=9.7\times10^{-9}\) in this run (it changes by up to a factor of about two with the number of free adatoms present), for which \(L\epsilon/p\) is about \(10^{-7}\). The remaining values are in the numerical output below.

## Table of computed values

```
small rates (1/s): [3, 1, 4, 0, 5, 2]
small tree sums, nodes 1-7 (1/s): [15.0, 8, 7.0, 4, 4, 7, 0.0]
u = 13.5 1/s selects event 5, node path [1, 3, 6, 13]
draws: 200000  counts: [39906, 13379, 53742, 0, 66358, 26615]
sampled frequencies: [0.1995, 0.0669, 0.2687, 0.0, 0.3318, 0.1331]
rate/total: [0.2, 0.0667, 0.2667, 0.0, 0.3333, 0.1333]
chi-square p-value, tree: 0.283
clock race: p-value 0.530, mean wait 0.06684 s
1/total rate: 0.06667 s
event 2 set to 1 1/s; nodes 1-7: [12.0, 5, 7.0, 4, 1, 7, 0.0]
accesses: leaves, select mean, select max, update, scan mean
     64    9.1   12   19     34.3
   1024   14.8   19   31    476.3
  16384   21.0   26   43   8079.4
relative error of total: tree 2.2e-16, differences 1.6e-04
T = 750 K, kT = 0.06463 eV, attempt = 1e+13 1/s
surface barrier 1.4 eV, bond 0.25 eV, flux 1.0 ML/s
hop rates n=0..4 (1/s): 3.91e+03 81.8 1.71 0.0357 0.000746
lattice 60 x 60 sites, 4 steps, InP constant 0.587 nm (rough)
site spacing 0.415 nm, layer 0.2935 nm, terrace 6.23 nm
miscut 2.70 deg, growth rate 0.293 nm/s
growth events 120000, time 2.0848 s, deposited 2.0936 ML
class: observed, expected, z score
  0 bonds: 98341, 98314.1, 0.20
  1 bond: 13093, 13081.4, 0.11
  2+ bonds: 1029, 1021.2, 0.25
  deposition: 7537, 7583.4, -0.55
clock: expected deposits 7505.4, z 0.37
clock: expected 0-bond hops 97343.5, z 3.20
tree depth 12, rate updates per event: mean 2.22, max 7
hops per deposited atom: 14.9
neighbour updates omitted, 20000 events: largest |z| 60.3
bound-pair time fraction: sampled 0.9369 +/- 0.0008
bound-pair fraction, Boltzmann sum: 0.9364
extra 0.1 eV step or directional barrier: slower by factor 4.70
mean 0-bond adatom coverage: 0.00332 ML
desorption barrier 2.4 eV: rate 7.46e-04 1/s, flux fraction lost 2.5e-06
10 K warmer: 0-bond hop rate times 1.330
smallest event probability 9.7e-09, random resolution 1.1e-16
```
